# The double expansion in $Z\alpha$ and $1/Z$: $n=2$ intervals of Li-like ions

## Model and scaling

Three electrons move around a point nucleus of charge $Z$ and infinite mass. They interact through the Coulomb and the frequency-independent Breit interaction; radiative corrections are not part of the model. The constants $\hbar$, $m$, $c$ and $e^2/4\pi\varepsilon_0$ form one independent pure number, the fine-structure constant $\alpha$. Every energy is therefore one hartree (27.211 eV) times a function of $Z$ and $\alpha$. In atomic units, with $c=1/\alpha$ and the rest energy removed,

$$H=\sum_i\Big[c\,\boldsymbol\alpha_i\cdot\mathbf p_i+(\beta_i-1)c^2-\frac Z{r_i}\Big]+\Lambda\sum_{i<j}V(\mathbf r_{ij})\,\Lambda ,$$

$$V(\mathbf r_{ij})=\frac1{r_{ij}}-\frac{\boldsymbol\alpha_i\cdot\boldsymbol\alpha_j+(\boldsymbol\alpha_i\cdot\hat{\mathbf r}_{ij})(\boldsymbol\alpha_j\cdot\hat{\mathbf r}_{ij})}{2r_{ij}} .$$

Here $\boldsymbol\alpha_i$ and $\beta_i$ are Dirac matrices, and $\Lambda$ projects on products of positive-energy states of the bracketed operator. Substituting $\mathbf r=\boldsymbol\rho/Z$ and $x=Z\alpha$ gives

$$\frac H{Z^2}=\sum_i\Big[\frac{\boldsymbol\alpha_i\cdot\mathbf p_{\rho_i}}{x}+\frac{\beta_i-1}{x^2}-\frac1{\rho_i}\Big]+\frac1Z\,\Lambda\sum_{i<j}V(\boldsymbol\rho_{ij})\,\Lambda .$$

Thus $x$ measures relativity and $1/Z$ the electron interaction. Perturbation theory in $1/Z$, followed by expansion in $x^2$, yields the formal Layzer–Bahcall series

$$E=Z^2\sum_{p,q\ge0}E_{pq}\,(Z\alpha)^{2p}Z^{-q}. \tag{1}$$

The term $(p,q)$ scales as $\alpha^{2p}Z^{2+2p-q}$. We take $0<x<1$ and keep $q\le1$; all numbers below belong to this truncated model.

The levels $1s^22s$, $1s^22p_{1/2}$ and $1s^22p_{3/2}$ differ in angular momentum or parity and do not mix. The energy of the $1s^2$ core cancels from their intervals

$$\Delta_{sp}=E(2p_{1/2})-E(2s),\qquad \Delta_{\rm fs}=E(2p_{3/2})-E(2p_{1/2}),\qquad \Delta=\Delta_{sp}+\Delta_{\rm fs}.$$

## Independent electrons: $q=0$

Define $\gamma=\sqrt{1-x^2}$, $\gamma'=\sqrt{4-x^2}$ and $N=\sqrt{2+2\gamma}$. In units of $Z^2$ hartree the Dirac energies are $(N/2-1)/x^2$ for both $2s$ and $2p_{1/2}$, and $(\gamma'/2-1)/x^2$ for $2p_{3/2}$. Hence $\Delta_{sp}$ has no $q=0$ term at any $x$, whereas $\Delta_{\rm fs}$ starts as $Z^2\phi(x)$ with

$$\phi(x)=\frac{\gamma'-N}{2x^2}. \tag{2}$$

Expansion in $x^2$ at one end of the range and in $\gamma$ at the other gives

$$\phi=\frac{x^2}{32}\Big[1+\frac58x^2+O(x^4)\Big],\qquad \phi=\frac{\sqrt3-\sqrt2}{2}-\frac{\gamma}{2\sqrt2}+O(\gamma^2).$$

As $x\to1$, $\phi$ stays finite but its slope diverges. This square-root branch point limits the convergence of the series in $x^2$ to $|x|<1$.

## The electron interaction: $q=1$

Write the orbitals as $\rho^{-1}(P\,\Omega_{\kappa m},\,iQ\,\Omega_{-\kappa m})$, with spherical spinors $\Omega$ and $\int(P^2+Q^2)\,d\rho=1$. The Dirac–Coulomb solutions are

$$1s:\ (P,Q)\propto\rho^{\gamma}e^{-\rho}\Big(1,\,-\frac{x}{1+\gamma}\Big),\qquad 2p_{3/2}:\ (P,Q)\propto\rho^{\gamma'}e^{-\rho/2}\Big(1,\,-\frac{x}{2+\gamma'}\Big),$$

and, for $2s$ ($\kappa=-1$) and $2p_{1/2}$ ($\kappa=1$),

$$(P,Q)\propto\rho^{\gamma}e^{-\rho/N}\Big(u-1,\,-\frac{2x\,(u+1)}{N(N+2)}\Big),\qquad u=N-\kappa-\frac{2\rho}{N(N+\kappa)} .$$

The multipole expansion of $V$ leads to the integrals

$$T_k[f,h]=\int_0^\infty d\rho\,\frac{h(\rho)}{\rho^{k+1}}\int_0^\rho d\rho'\,\rho'^{\,k}f(\rho').$$

For $f=\rho^\mu e^{-\lambda\rho}$ and $h=\rho^\nu e^{-\lambda'\rho}$, the substitution $\rho'=t\rho$ gives

$$T_k=\Gamma(\mu+\nu+1)\int_0^1\frac{t^{\mu+k}\,dt}{(\lambda'+\lambda t)^{\mu+\nu+1}} . \tag{3}$$

A valence electron $v$ of orbital angular momentum $l$ interacts with the core $c$ with energy $Zg_v(x)$, where $g_v=C_v+B_v$. With the densities $w=P^2+Q^2$ and $D=P_cP_v+Q_cQ_v$, the Coulomb part, direct minus exchange, is

$$C_v=2T_0[w_c,w_v]+2T_0[w_v,w_c]-\frac{2}{2l+1}T_l[D,D]. \tag{4}$$

The closed core carries no current, so the direct Breit term vanishes. The exchange term is $B_v=\sum_c\int d^3k\,|\mathbf j_\perp|^2/(2\pi^2k^2)$, where $\mathbf j_\perp(\mathbf k)$ is the transverse Fourier component of $\psi_c^\dagger\boldsymbol\alpha\psi_v$ and the sum runs over both core states. This current is a magnetic dipole for $2s$, an electric dipole for $2p_{1/2}$, and an electric dipole plus a magnetic quadrupole for $2p_{3/2}$. Label the three cases $s$, $1/2$, $3/2$, and put $X=P_cQ_v$, $Y=Q_cP_v$. Angular integration gives

$$\begin{aligned}B_s&=\tfrac43T_1[X+Y,X+Y],\\ B_{1/2}&=M[3X+Y,\,2Y],\\ B_{3/2}&=M\big[-2Y,\,\tfrac12(Y-3X)\big]+\tfrac35T_2[X+Y,X+Y],\end{aligned} \tag{5}$$

with the electric-dipole form

$$M[f,h]=\tfrac29\Big(2T_0[f,f]+\tfrac25T_2[h,h]-T_0[f,h]+T_2[f,h]\Big).$$

Each $Q$ is $x$ times an analytic function of $x^2$, and the $Q$ occur in pairs. Therefore $g_v$ has a power series in $x^2$, as (1) requires. Summed over all $p$, the intervals are

$$\Delta_{sp}=Z\,(g_{1/2}-g_s),\qquad \Delta_{\rm fs}=Z^2\phi+Z\,(g_{3/2}-g_{1/2}). \tag{6}$$

## Small $x$

At $x=0$ the small components vanish, and (4) gives

$$g_s=2\cdot\frac{17}{81}-\frac{16}{729}=\frac{290}{729},\qquad g_{1/2}=g_{3/2}=2\cdot\frac{59}{243}-\frac{112}{3^8}.$$

Adding the core repulsion $2T_0[w_c,w_c]=5/8$ gives $E_{01}$ = 1.0228 for $1s^22s$ and 1.0935 for $1s^22p$. Their difference is $a$ = 0.0707.

The slopes $g_v'=dg_v/d(x^2)$ at $x=0$ follow from (3)–(5), evaluated as difference quotients between $x=0$ and $x=\alpha$:

| Orbital | Coulomb part | Breit part | $g_v'$ |
|---|---|---|---|
| $2s$ | 0.1755 | 0.0247 | 0.2001 |
| $2p_{1/2}$ | 0.2579 | 0.0509 | 0.3088 |
| $2p_{3/2}$ | 0.0672 | 0.0235 | 0.0907 |

Define $b=g'_{1/2}-g'_s$, equal to 0.109, and $s=8(g'_{1/2}-g'_{3/2})$, equal to 1.74. Then

$$\Delta_{sp}=Z\big[a+bx^2+O(x^4)\big],\qquad \Delta_{\rm fs}=\frac{\alpha^2Z^4}{32}\Big[1+\frac58x^2-\frac{4s}{Z}+O\Big(x^4,\frac{x^2}{Z}\Big)\Big]. \tag{7}$$

The screened form $\alpha^2(Z-s)^4/32$ reproduces the terms $(1,0)$ and $(1,1)$ of the fine structure, which identifies $s$ as a screening constant. The Breit interaction enters $s$ at the same order as the Coulomb interaction: $s$ is the sum of a Coulomb part 1.53 and a Breit part 0.22.

## Limits and crossovers

**Small and large $Z$.** At $x=0$ the $2s$ valence energy is $-Z^2/8+(290/729)Z$. The two terms have equal magnitude at $Z$ = 3.18, so the interaction is a small correction for $Z$ well above this value. At the other extreme, let $Z\to\infty$ at fixed $x$, treating $\alpha$ as variable. The integrals (3) are finite throughout $0\le x\le1$, and

$$\Delta=Z^2\phi\,\Big[1+\frac{g_{3/2}-g_s}{Z\phi}\Big].$$

In this limit $\Delta_{sp}/\Delta_{\rm fs}\to0$, and the levels group by $j$. For $x\to0$ at fixed $Z$ the same ratio diverges, and they group by $l$.

**From $l$ grouping to $j$ grouping.** The leading terms of (7) give

$$\Delta\simeq aZ\Big[1+\Big(\frac Z{Z_*}\Big)^3\Big],\qquad Z_*=\Big(\frac{32a}{\alpha^2}\Big)^{1/3}.$$

The two intervals are equal at $Z_*$ = 34.9. In this approximation the exponent $d\ln\Delta/d\ln Z$ rises from 1 to 4 and equals $5/2$ at $Z_*$.

Both $1/Z_*$ and $x_*^2=(Z_*\alpha)^2$ scale as $\alpha^{2/3}$; their values are 0.0287 and 0.0648. The crossover thus lies where both expansion parameters are small, because the degeneracy at $q=0$ makes the term $(1,0)$ compete with $(0,1)$. Equating the two expressions (7) and linearizing about $Z_*$ moves it to

$$Z_\times\simeq Z_*+\frac{4s}{3}+\frac{Z_*x_*^2}{3}\Big(\frac ba-\frac58\Big),$$

which is 37.9. This value is specific to $q\le1$: a constant $d$ in $\Delta_{sp}$, the form of the term $(0,2)$, would add $d/3a$.

**Screening against higher-order relativity.** The two corrections to $\Delta_{\rm fs}$ in (7) have opposite signs. They cancel at $Z=(32s/5\alpha^2)^{1/3}$, which is 59.4. Screening is the larger correction below this charge, and the term $(2,0)$ above it.

The following table compares the summed form (6) with the expansion (7), in eV.

| $Z$ | $\Delta_{sp}$ from (6) | $\Delta_{sp}$ from (7) | $\Delta_{\rm fs}$ from (6) | $\Delta_{\rm fs}$ from (7) |
|---|---|---|---|---|
| 26 | 52.9 | 52.8 | 15.4 | 15.6 |
| 38 | 82.3 | 81.8 | 80.7 | 81.6 |
| 83 | 286.6 | 249.8 | 2546.3 | 2461.0 |

## The $2s$–$2p_{3/2}$ interval of Bi$^{80+}$

For $Z$ = 83, $x^2$ is 0.367 and $1/Z$ is 0.0120. The ion lies above all three crossovers, with $\Delta_{\rm fs}/\Delta_{sp}$ = 8.89. The interval $\Delta$ decomposes as follows, the remainders being taken from (2) and (6).

| Term $(p,q)$ | Expression | Energy (eV) |
|---|---|---|
| $(1,0)$ | $\alpha^2Z^4/32$ | 2149.0 |
| $(2,0)$ | $5\alpha^4Z^6/256$ | 492.7 |
| $p\ge3$, $q=0$ | remainder | 163.5 |
| $(0,1)$ | $aZ$ | 159.7 |
| $(1,1)$ | $(b-s/8)\,\alpha^2Z^3$ | -90.7 |
| $p\ge2$, $q=1$ | remainder | -41.5 |
| Sum | $\Delta$ | 2832.9 |

The $q=0$ terms total 2805.3 eV. The $q=1$ terms total 27.6 eV, less than a quarter of their nonrelativistic value $aZ$, because the terms with $p\ge1$ have the opposite sign.

The low-order estimate $aZ+\alpha^2(Z-s)^4/32$ gives 2.13 keV, which is 25 percent below the summed result. With the powers of $Z\alpha$ summed, the model places the interval at 2.83 keV, of which the first order in $1/Z$ contributes 0.97 percent.